# Can a 1 eV electron follow a classical path between resist molecules?: verification in Python

```python
"""
Result under test: an electron of kinetic energy E flying a distance d between
neighbouring units of a resist cannot have transverse rms widths at both units
whose product is below d/(2k).  Equal widths are therefore at least
sqrt(d/(2k)), which is F = sqrt(lambda/(pi d)) in units of half a spacing.
The bound is reached only if E is all forward motion and the energy of
focusing comes on top; a packet of total energy E stays above it.
Symbols: k wave number, lambda = 2 pi/k wavelength, d = n**(-1/3) spacing,
n number density of units, q momentum transfer / hbar.
Two units scattering coherently change the momentum-transfer cross section
by the fraction G(kd), for isotropic single scattering.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erf

HBAR, MASS, EV = const.hbar, const.m_e, const.e
KINETIC = HBAR**2 / (2 * MASS) / EV * 1e18      # hbar^2/2m in eV nm^2


def wavelength(energy, mass_ratio=1.0):
    return const.h / np.sqrt(2 * mass_ratio * MASS * energy * EV) * 1e9


def spacing(density_g_cm3, molar_mass_g):
    per_nm3 = density_g_cm3 * const.N_A / molar_mass_g * 1e-21
    return per_nm3 ** (-1 / 3)


def aim_ratio(energy, d, mass_ratio=1.0):
    return np.sqrt(wavelength(energy, mass_ratio) / (np.pi * d))


def threshold_energy(fraction, d):
    return KINETIC * (2 / (fraction**2 * d)) ** 2


def momentum_change(X):
    u = 2 * X
    return (2*u*np.sin(u) + (2 - u*u)*np.cos(u) - 2) / (4 * X**4)


# ---------- inputs of the example (rough typical values) ----------
energy = 1.0
density = 1.2
unit_mass = 8 * 12.011 + 8 * 1.008 + 15.999     # C8H8O
glass_mass = 700.0
temperature = 300.0
field_MV_cm = 1.0
free_path = 1.0
offset = 0.5

lam = wavelength(energy)
k = 2 * np.pi / lam
d = spacing(density, unit_mass)
d_glass = spacing(density, glass_mass)
X = k * d
best_width = np.sqrt(d / (2 * k))
F = aim_ratio(energy, d)

# ---------- test: wavelength from diagonalization on a ring ----------
points = 400
step = lam / points
lap = (np.roll(np.eye(points), 1, axis=0) + np.roll(np.eye(points), -1, axis=0)
       - 2 * np.eye(points)) / step**2
ring_levels = np.linalg.eigvalsh(-KINETIC * lap)
# the grid error of the second difference is about 2e-5
assert abs(ring_levels[1] - energy) < 1e-4

# ---------- free transverse motion by Fourier propagation ----------
N, box = 4096, 40.0
x = (np.arange(N) - N // 2) * box / N
qx = 2 * np.pi * np.fft.fftfreq(N, box / N)


def flight_area(E, distance):
    """hbar T/m in nm^2 for the flight time T = distance/speed."""
    speed = np.sqrt(2 * E * EV / MASS)
    return HBAR * (distance * 1e-9 / speed) / MASS * 1e18


def propagate(psi, area):
    return np.fft.ifft(np.exp(-0.5j * qx**2 * area) * np.fft.fft(psi))


def rms(psi):
    p = np.abs(psi) ** 2
    p = p / p.sum()
    mean = np.sum(p * x)
    return np.sqrt(np.sum(p * (x - mean) ** 2))


def gaussian(width):
    return np.exp(-x**2 / (4 * width**2)).astype(complex)


def numerical_best_width(E, distance):
    """Waist midway; the widths at both ends are then equal."""
    half = flight_area(E, distance) / 2
    found = minimize_scalar(lambda w: rms(propagate(gaussian(w), half)),
                            bounds=(0.03, 0.6), method="bounded",
                            options={"xatol": 1e-7})
    return found.fun, found.x


numeric_width, numeric_waist = numerical_best_width(energy, d)
assert abs(numeric_width / best_width - 1) < 1e-5
assert abs(numeric_waist / np.sqrt(d / (4 * k)) - 1) < 1e-3
E_third, E_tenth = threshold_energy(1/3, d), threshold_energy(0.1, d)
width_third, _ = numerical_best_width(E_third, d)
assert abs(width_third / (d / 2) - 1/3) < 1e-4

# the product bound for several shapes and focusing curvatures
area = flight_area(energy, d)
shapes = {
    "gaussian": gaussian(0.25),
    "sech": 1 / np.cosh(x / 0.25),
    "one node": x * gaussian(0.25),
    "two humps": np.exp(-(x-0.4)**2/0.1) + np.exp(-(x+0.4)**2/0.1),
}
lowest = {}
for name, shape in shapes.items():
    products = []
    for curvature in (0, 0.5, 0.9, 1.0, 1.1, 1.5, 2.0):
        start = shape * np.exp(-0.5j * curvature * x**2 / area)
        products.append(rms(start) * rms(propagate(start, area)))
    lowest[name] = min(products) / (d / (2 * k))
    assert lowest[name] > 1 - 1e-6
assert abs(lowest["gaussian"] - 1) < 1e-5
assert min(lowest[s] for s in shapes if s != "gaussian") > 1.01

# ---------- fraction of the best packet missing a square of side d ----------


def miss_fraction(width):
    return 1 - erf(d / (2 * np.sqrt(2) * width)) ** 2


arrival = np.abs(propagate(gaussian(numeric_waist), area / 2)) ** 2
inside = arrival[np.abs(x) < d / 2].sum() / arrival.sum()
# the target edge falls between grid points, hence the 0.02
assert abs(1 - inside**2 - miss_fraction(best_width)) < 0.02

# ---------- same total mean energy, focusing energy included ----------
# the waist keeps the form sqrt(d/(4 k_forward)), which is not the optimum at
# fixed total energy; a wider waist gives a slightly smaller width at the units
k_forward = np.sqrt(k**2 + 1 / d**2) - 1 / d
width_fixed = np.sqrt(d / (2 * k_forward))
spectrum = np.abs(np.fft.fft(gaussian(np.sqrt(d / (4 * k_forward))))) ** 2
q2_mean = np.sum(spectrum * qx**2) / spectrum.sum()
assert abs(KINETIC * (k_forward**2 + 2 * q2_mean) - energy) < 1e-6
focus_share = 2 * q2_mean / k**2

# ---------- interference by explicit sums over directions ----------
nodes, weights = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(48) / 48
sin_nodes = np.sqrt(1 - nodes**2)
directions = np.stack([np.outer(sin_nodes, np.cos(phi)),
                       np.outer(sin_nodes, np.sin(phi)),
                       np.outer(nodes, np.ones(48))], axis=-1)
dir_weights = np.outer(weights / 2, np.ones(48) / 48)


def mean_intensity(q, positions):
    """Orientation average, relative to independent scatterers."""
    phases = directions @ positions.T
    amplitude = np.exp(1j * q * phases).sum(axis=-1)
    return np.sum(dir_weights * np.abs(amplitude)**2) / len(positions)


def transport_change(wave_number, positions, b=0.0):
    """Amplitude of one scatterer proportional to 1 + b cos(theta)."""
    I = np.array([mean_intensity(wave_number * np.sqrt(2 * (1 - c)), positions)
                  for c in nodes])
    w = weights * (1 - nodes) * (1 + b * nodes) ** 2
    return np.sum(w * I) / np.sum(w) - 1


pair = np.array([[0, 0, 0], [0, 0, d]], float)
block = d * np.array([[i, j, m] for i in (0, 1) for j in (0, 1)
                      for m in (0, 1)], float)
angles = np.array([0.0, 90.0, 180.0])
q_angles = 2 * k * np.sin(np.radians(angles) / 2)
pattern = 1 + np.sinc(q_angles * d / np.pi)
for q_value, value in zip(q_angles, pattern):
    assert abs(mean_intensity(q_value, pair) - value) < 1e-9

# total cross section: incoming direction z, pair axis and exit both averaged
exit_dirs = np.stack([sin_nodes, 0 * nodes, nodes], axis=-1)
phase = X * (directions[..., 2][..., None] - directions @ exit_dirs.T)
pair_int = np.abs(1 + np.exp(1j * phase)) ** 2 / 2
total_direct = np.sum(dir_weights[..., None] * pair_int * weights / 2) - 1
total_change = (np.sin(X) / X) ** 2
assert abs(total_direct - total_change) < 1e-9

G_pair = momentum_change(X)
for factor in (0.4, 1.0, 1.7):
    assert abs(transport_change(factor * k, pair)
               - momentum_change(factor * X)) < 1e-9
G_block = transport_change(k, block)
G_sum = (3 * momentum_change(X) + 3 * momentum_change(np.sqrt(2) * X)
         + momentum_change(np.sqrt(3) * X))
assert abs(G_block - G_sum) < 1e-9
G_forward = transport_change(k, pair, 0.5)
G_backward = transport_change(k, pair, -0.5)

# ---------- sizes of neglected effects ----------
thermal = const.k * temperature / EV
field_gain = field_MV_cm * 1e8 * d * 1e-9
unscattered = np.exp(-d / free_path)
level_blur = 2 * energy / (k * free_path)
rest_energy = MASS * const.c**2 / EV
relativity = 1 - 1 / np.sqrt(1 + E_tenth / (2 * rest_energy))

# ---------- output ----------
print(f"electron energy: {energy:.1f} eV")
print(f"hbar^2/2m: {KINETIC:.5f} eV nm^2")
print(f"wavelength: {lam:.4f} nm = {lam*10:.3f} angstrom")
print(f"wave number k: {k:.3f} 1/nm")
print(f"speed: {np.sqrt(2*energy*EV/MASS):.3e} m/s")
print(f"ring level at this wavelength: {ring_levels[1]:.5f} eV")
print(f"density (rough): {density:.1f} g/cm3")
print(f"C8H8O unit molar mass: {unit_mass:.2f} g/mol")
print(f"number density: {d**-3*1e21:.3e} 1/cm3")
print(f"spacing d: {d:.4f} nm; half: {d/2:.4f} nm")
print(f"flight time over d: {d*1e-9/np.sqrt(2*energy*EV/MASS)*1e15:.3f} fs")
print(f"lambda/d: {lam/d:.3f}; kd: {X:.3f}")
print(f"width product bound d/(2k): {d/(2*k):.5f} nm^2")
print(f"best equal width, focusing energy extra: {best_width:.4f} nm")
print(f"same, Fourier propagation: {numeric_width:.4f} nm")
print(f"waist midway: {numeric_waist:.4f} nm")
print(f"ratio F: {F:.3f}")
print(f"missing the square target: {100*miss_fraction(best_width):.1f} %")
for name, value in lowest.items():
    print(f"lowest product/bound, {name}: {value:.4f}")
print("with focusing energy inside the 1 eV:")
print(f"  forward wave number: {k_forward:.3f} 1/nm")
print(f"  focusing share of energy: {100*focus_share:.1f} %")
print(f"  width: {width_fixed:.4f} nm; F: {2*width_fixed/d:.3f}")
print(f"  missing the target: {100*miss_fraction(width_fixed):.1f} %")
for E in (1, 10, 100, 1000):
    print(f"E {E} eV: lambda {wavelength(E):.4f} nm, "
          f"lambda/d {wavelength(E)/d:.3f}, F {aim_ratio(E, d):.3f}")
print(f"forward energy for F = 1/3: {E_third:.1f} eV")
print(f"forward energy for F = 1/10: {E_tenth:.0f} eV")
print(f"molecular glass molar mass (rough): {glass_mass:.0f} g/mol")
print(f"  spacing: {d_glass:.4f} nm; lambda/d: {lam/d_glass:.3f}")
print(f"  best width: {np.sqrt(d_glass/(2*k)):.4f} nm; "
      f"F: {aim_ratio(energy, d_glass):.3f}")
print(f"  forward energy for F = 1/3: {threshold_energy(1/3, d_glass):.1f} eV")
for angle, value in zip(angles, pattern):
    print(f"pair intensity/independent at {angle:.0f} deg: {value:.3f}")
print(f"pair, total cross section change: {100*total_change:+.2f} %")
print(f"pair, momentum-transfer change: {100*G_pair:+.1f} %")
print(f"  amplitude 1+0.5cos: {100*G_forward:+.1f} %")
print(f"  amplitude 1-0.5cos: {100*G_backward:+.1f} %")
print(f"block of eight, same change: {100*G_block:+.1f} %")
for shift in (-offset, offset):
    E = energy + shift
    print(f"offset {shift:+.1f} eV: lambda {wavelength(E):.3f} nm, "
          f"F {aim_ratio(E, d):.3f}")
for ratio in (0.5, 2.0):
    print(f"mass {ratio:.1f} m: lambda {wavelength(energy, ratio):.3f} nm, "
          f"F {aim_ratio(energy, d, ratio):.3f}")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"energy gain over d at {field_MV_cm:.0f} MV/cm: {field_gain:.4f} eV")
print(f"mean free path l (rough): {free_path:.1f} nm; kl: {k*free_path:.2f}")
print(f"  unscattered over d: {100*unscattered:.1f} %")
print(f"  energy blur hbar v/l: {level_blur:.3f} eV")
print(f"relativistic cut of lambda at F = 1/10: {100*relativity:.2f} %")
print("all good")
```

It prints:

```
electron energy: 1.0 eV
hbar^2/2m: 0.03810 eV nm^2
wavelength: 1.2264 nm = 12.264 angstrom
wave number k: 5.123 1/nm
speed: 5.931e+05 m/s
ring level at this wavelength: 0.99998 eV
density (rough): 1.2 g/cm3
C8H8O unit molar mass: 120.15 g/mol
number density: 6.015e+21 1/cm3
spacing d: 0.5499 nm; half: 0.2749 nm
flight time over d: 0.927 fs
lambda/d: 2.230; kd: 2.817
width product bound d/(2k): 0.05367 nm^2
best equal width, focusing energy extra: 0.2317 nm
same, Fourier propagation: 0.2317 nm
waist midway: 0.1638 nm
ratio F: 0.843
missing the square target: 41.5 %
lowest product/bound, gaussian: 1.0000
lowest product/bound, sech: 1.0472
lowest product/bound, one node: 3.0000
lowest product/bound, two humps: 2.3146
with focusing energy inside the 1 eV:
  forward wave number: 3.618 1/nm
  focusing share of energy: 50.1 %
  width: 0.2757 nm; F: 1.003
  missing the target: 53.6 %
E 1 eV: lambda 1.2264 nm, lambda/d 2.230, F 0.843
E 10 eV: lambda 0.3878 nm, lambda/d 0.705, F 0.474
E 100 eV: lambda 0.1226 nm, lambda/d 0.223, F 0.266
E 1000 eV: lambda 0.0388 nm, lambda/d 0.071, F 0.150
forward energy for F = 1/3: 40.8 eV
forward energy for F = 1/10: 5040 eV
molecular glass molar mass (rough): 700 g/mol
  spacing: 0.9894 nm; lambda/d: 1.240
  best width: 0.3107 nm; F: 0.628
  forward energy for F = 1/3: 12.6 eV
pair intensity/independent at 0 deg: 2.000
pair intensity/independent at 90 deg: 0.813
pair intensity/independent at 180 deg: 0.893
pair, total cross section change: +1.28 %
pair, momentum-transfer change: -12.9 %
  amplitude 1+0.5cos: -7.3 %
  amplitude 1-0.5cos: -15.5 %
block of eight, same change: -29.0 %
offset -0.5 eV: lambda 1.734 nm, F 1.002
offset +0.5 eV: lambda 1.001 nm, F 0.761
mass 0.5 m: lambda 1.734 nm, F 1.002
mass 2.0 m: lambda 0.867 nm, F 0.709
thermal energy at 300 K: 0.0259 eV
energy gain over d at 1 MV/cm: 0.0550 eV
mean free path l (rough): 1.0 nm; kl: 5.12
  unscattered over d: 57.7 %
  energy blur hbar v/l: 0.390 eV
relativistic cut of lambda at F = 1/10: 0.25 %
all good
```
